# A Nernst slope taken at the wrong temperature

Dear Ines,

The first evaluation below is wrong. It makes the equilibrium constant of a hydrogen–silver chloride cell too large by a factor of 6.68, because it combines readings taken at 333.15 K with a Nernst slope that belongs to 298.15 K. I set out the cell first, then the wrong evaluation, the symptom, the faulty line, the mended derivation and the size of the error.

## The cell and its readings

The cell, written from left to right, is

$$\text{Pt}\,|\,\text{H}_2(g,p)\,|\,\text{HCl}(aq)\,|\,\text{AgCl}(s)\,|\,\text{Ag}(s)\,|\,\text{Pt}.$$

Both terminals are platinum at the same temperature and pressure. The emf is the inner potential of the right terminal minus that of the left, at zero current:

$$E=\phi_R-\phi_L .$$

The cell reaction, with reduction at the right electrode, is

$$\tfrac12\text{H}_2+\text{AgCl}\rightarrow\text{Ag}+\text{H}^++\text{Cl}^-,\qquad n=1 .$$

Here $n$ is the number of moles of electrons transferred per mole of reaction as written. Hydrogen is treated as an ideal gas at the partial pressure $p=p^\circ=1$ bar. Silver and silver chloride are pure solids, and the chemical potentials of condensed phases are taken as independent of pressure. Both electrodes touch the same uniform solution, so there is no liquid junction.

The acid enters through its mean activity $a_\pm$, defined by $a_\pm^2=a_{\text{H}^+}a_{\text{Cl}^-}$. I use a model cell with three solutions, whose mean activities at 333.15 K are assumed. The readings are made up for this exercise and are resolved to 0.1 mV.

| Solution | Assumed $a_\pm$ | $E$ / mV |
|---|---:|---:|
| A | 0.1 | 332.2 |
| B | 0.01 | 464.4 |
| C | 0.001 | 596.6 |

The task is to find the standard emf $E^\circ$ and the equilibrium constant $K$ at 333.15 K.

## The wrong evaluation

**Everything in this section after the value of $\log_{10}Q$ rests on a wrong slope.**

With unit activities for the solids and for hydrogen at $p^\circ$, the reaction quotient is $Q=a_\pm^2$. For solution B this gives $\log_{10}Q=$ -4.

The attempt now writes

$$E=E^\circ-s_0\log_{10}Q,\qquad s_0=\text{59.16 mV}.$$

Solving for the standard emf with the reading of solution B gives

$$E^\circ_{\text{wrong}}=E+s_0\log_{10}Q=\text{227.8 mV}.$$

It then uses the same slope to obtain the equilibrium constant:

$$\log_{10}K_{\text{wrong}}=\frac{E^\circ_{\text{wrong}}}{s_0}=\text{3.85}.$$

The wrong answer is therefore $K_{\text{wrong}}=$ 7080.

## The symptom

Put the other two solutions through the same formula. The supposed standard emf becomes 213.9 mV for A, 227.8 mV for B and 241.6 mV for C.

The standard emf is fixed by the standard chemical potentials. At one temperature and one standard pressure these do not depend on the acid concentration, so the three results should agree within the resolution of the readings. Instead, the step from A to B is more than 100 times that resolution, and so is the step from B to C.

The readings also reveal the slope without any value of $E^\circ$. Since $Q=a_\pm^2$, one decade in $a_\pm$ is two decades in $Q$. Between A and C the emf rises by 132.2 mV for each decade by which $a_\pm$ falls. The attempt predicts 118.3 mV.

## The faulty line

The faulty line is the one that sets the slope to $s_0$. The slope per decade of $Q$, for $n=1$, is

$$s(T)=\frac{RT\ln 10}{F},$$

and $s_0$ is its value at $T_0=$ 298.15 K. At the temperature of the readings the slope is 66.10 mV. The wrong value enters twice: first in the extraction of $E^\circ$, then in its conversion to $K$.

## The mended derivation

**From the interfaces to the reaction Gibbs energy.** Let $\mu_i$ be a chemical potential and $\phi$ an inner potential. A species of charge number $z_i$ has the electrochemical potential $\tilde\mu_i=\mu_i+z_iF\phi$. For electrons $z=-1$. Let $\phi_S$ be the potential of the solution.

At the hydrogen electrode, equilibrium of $\tfrac12\text{H}_2\rightleftharpoons\text{H}^++e^-$ requires

$$\tfrac12\mu_{\text{H}_2}=\mu_{\text{H}^+}+F\phi_S+\mu_e^{\text{Pt}}-F\phi_L .$$

At the silver chloride electrode, equilibrium of $\text{AgCl}+e^-\rightleftharpoons\text{Ag}+\text{Cl}^-$ requires

$$\mu_{\text{AgCl}}+\mu_e^{\text{Ag}}-F\phi_{\text{Ag}}=\mu_{\text{Ag}}+\mu_{\text{Cl}^-}-F\phi_S .$$

At the contact between silver and the right platinum terminal, the electrons are in equilibrium:

$$\mu_e^{\text{Ag}}-F\phi_{\text{Ag}}=\mu_e^{\text{Pt}}-F\phi_R .$$

Insert the third equation into the second, then add the first. The terms in $\phi_S$ cancel because both electrodes share one solution. The terms in $\mu_e^{\text{Pt}}$ cancel because the terminals are identical. What remains is

$$-F(\phi_R-\phi_L)=\mu_{\text{Ag}}+\mu_{\text{H}^+}+\mu_{\text{Cl}^-}-\tfrac12\mu_{\text{H}_2}-\mu_{\text{AgCl}} .$$

The right side is the reaction Gibbs energy $\Delta_rG$. Multiplying the reaction by $n$ multiplies both sides by $n$, so

$$nFE=-\Delta_rG .$$

**From Gibbs energy to the Nernst equation.** For each species, $\mu_i=\mu_i^\circ+RT\ln a_i$. Summing with the stoichiometric numbers gives $\Delta_rG=\Delta_rG^\circ+RT\ln Q$. With $E^\circ=-\Delta_rG^\circ/(nF)$ this becomes

$$E=E^\circ-\frac{RT}{nF}\ln Q .$$

For the reaction with $n=1$,

$$Q=\frac{a_\pm^2}{(p/p^\circ)^{1/2}},$$

and therefore

$$E=E^\circ-\frac{2RT}{F}\ln a_\pm+\frac{RT}{2F}\ln\frac{p}{p^\circ}.$$

The last term vanishes for our readings because $p=p^\circ$.

If the reaction is multiplied by $n$, its quotient is raised to the power $n$. The factor $1/n$ cancels that power, so the emf does not depend on how the reaction is scaled.

**The slope.** Since $\ln Q=\ln 10\,\log_{10}Q$, the emf falls by $RT\ln10/(nF)$ for each decade of $Q$. At 298.15 K this is 59.16 mV divided by $n$. It is proportional to the absolute temperature. Per decade of $a_\pm$, this cell has the slope $2s(T)$, whichever multiple of the reaction is written.

**The equilibrium constant.** At chemical equilibrium $\Delta_rG=0$ and $Q=K$, so $E=0$. The Nernst equation then gives

$$\ln K=\frac{nFE^\circ}{RT},\qquad\text{or, for } n=1,\qquad \log_{10}K=\frac{E^\circ}{s(T)} .$$

**The numbers.** With the slope at 333.15 K,

$$E^\circ=E+2s(T)\log_{10}a_\pm .$$

Solutions A, B and C now give 200.0 mV, 200.0 mV and 200.0 mV. They agree within the resolution of the readings, and the drift has gone.

Using solution B as before, $\log_{10}K=$ 3.03 and $K=$ 1060. The standard reaction Gibbs energy is −19.3 kJ/mol for the reaction with $n=1$. These are results for the model cell at 333.15 K.

The readings can also be used to check the temperature. Subtracting the Nernst equations for A and C eliminates $E^\circ$ and leaves

$$T=\frac{F(E_C-E_A)}{2R\ln(a_A/a_C)} ,$$

where $a_A$ and $a_C$ are the mean activities of the two solutions. The result is 333.1 K, in agreement with the temperature of the readings.

Correcting the slope does not carry $E^\circ$ from one temperature to another. At constant pressure $(\partial\Delta_rG^\circ/\partial T)_p=-\Delta_rS^\circ$, where $\Delta_rS^\circ$ is the standard reaction entropy. Hence

$$\frac{dE^\circ}{dT}=\frac{\Delta_rS^\circ}{nF}.$$

The standard emf found here therefore belongs to 333.15 K.

## The size of the error

Subtract the mended expression for $E^\circ$ from the wrong one, at the same reading:

$$E^\circ_{\text{wrong}}-E^\circ=\frac{2R(T-T_0)}{F}\ln\frac1{a_\pm}.$$

For $a_\pm<1$ the error is positive above $T_0$ and negative below it. It grows with dilution, which is the drift seen in the symptom. For solution B it is 27.8 mV, or 13.9 percent of the mended standard emf. The corresponding error in the magnitude of $\Delta_rG^\circ$ is 2.68 kJ/mol.

The equilibrium constant suffers twice. In both evaluations $\log_{10}K$ equals the reading divided by the chosen slope, plus $2\log_{10}a_\pm$. The second term cancels in the difference, so

$$\log_{10}\frac{K_{\text{wrong}}}{K}=E\left(\frac1{s_0}-\frac1{s(T)}\right)=\frac{E}{s(T)}\left(\frac{T}{T_0}-1\right).$$

For solution B this is 0.82. Of that, 0.42 comes from the error in $E^\circ$, converted with the correct slope. The remaining 0.40 comes from dividing the wrong $E^\circ$ by $s_0$ instead of $s(T)$.

| Solution | Wrong $E^\circ$ / mV | Mended $E^\circ$ / mV | $K_{\text{wrong}}/K$ |
|---|---:|---:|---:|
| A | 213.9 | 200.0 | 3.89 |
| B | 227.8 | 200.0 | 6.68 |
| C | 241.6 | 200.0 | 11.5 |

A solution with $a_\pm=1$ would hide the first error but not the second. There $\ln a_\pm=0$ and the reading equals $E^\circ$ whatever slope is chosen. Dividing by $s_0$ would still make $K$ too large by a factor of 2.27 in this model.

For your evaluation, the mended procedure is to compute $s(T)$ from the temperature of each run, use that value both to extract $E^\circ$ and to obtain $K$, and compare $E^\circ$ across the solutions measured at that temperature.

Yours,

Jonas